\section*{Choosing solver, centre, q=0 term and seeds in polaron calculations, part 2}

A polaron with classical harmonic ions and linear coupling $g$ is computed on an $N\times N\times N$ grid, $N_p=N^3$. The choices are the solver, whether to fix the polaron centre, what replaces the divergent coupling at $\mathbf q=0$, and the seeds. For one band and real normalised $\psi$, with $n=\psi^2$ and $n_{\mathbf q}=\sum_{\mathbf R}n_{\mathbf R}e^{-i\mathbf q\cdot\mathbf R}$,
\begin{equation*}
E[\psi]=\psi\cdot T\psi-n\cdot W\!*\!n,\qquad H=T-2\,W\!*\!n.
\end{equation*}
The hopping term is $E_{\rm kin}$; $W\!*$ multiplies by $W_{\mathbf q}=\sum_\nu|g_\nu|^2/\hbar\omega_\nu$ in Fourier space. With $\varepsilon=\psi\cdot H\psi$, $r=(H-\varepsilon)\psi$, $P=1-\psi\psi^T$ and a variation $\delta\perp\psi$,
\begin{equation*}
E'=E+2\,\delta\cdot r+\delta\cdot K\delta,\quad K=L-M,\quad L=P(H-\varepsilon)P,\quad M=4P\psi W\psi P .
\end{equation*}
A stationary state with $K>0$ is a local minimum. Below, $L$ also denotes the supercell length.

Alternation replaces $\psi$ by the lowest eigenvector of the $H$ built from it; small errors are multiplied by $L^{-1}M$, with eigenvalues $\mu$. Conjugate gradients (CG) search along $d$, built from the preconditioned residual $z$.

$V(s)$ is the energy minimised at fixed centre $s$ along $x$; $V'=2\tau\cdot r$, $\tau=\partial\psi/\partial s$. For a large polaron, with barrier $\Delta$ to the bond-centred state and soft eigenvalue $\lambda$ of $K$,
\begin{equation*}
\lambda=\frac{\pi^2\Delta}{a^2|\tau|^2},\qquad 2\,\tau\cdot r=\frac{\pi\Delta}{a}\sin\frac{2\pi s}{a},
\end{equation*}
\begin{equation*}
\delta s=-\frac{V'(s)}{2\,\tau\cdot L\tau}\ \text{per step},\qquad 1-\mu_{\rm soft}=\frac{\lambda|\tau|^2}{\tau\cdot L\tau}.
\end{equation*}
A rigid shift changes $E$ only through Umklapp (folding of $\mathbf k+\mathbf q$ into the zone). $Z$ is the normal–Umklapp cross term, evaluated on a six-cell test ring with random two-band couplings.

The example, with a small and a large polaron, is simple cubic: $a=4$~\AA, $\varepsilon_{\mathbf k}=2t(3-\sum_i\cos k_ia)$, $t=0.3$~eV, $m^*=\hbar^2/2ta^2$. With lengths in units of $a$,
\begin{equation*}
W_{\mathbf q}=\sum_{\mathbf G}\frac{2\pi U\,e^{-|\mathbf q+\mathbf G|^2\sigma^2}}{|\mathbf q+\mathbf G|^2}+W_H,\qquad U=\frac{e^2}{4\pi\epsilon_0\kappa a}.
\end{equation*}
These are a Fr\"ohlich branch (orbital width $\sigma=2$~\AA; $\kappa=4$, where $\kappa^{-1}$ is the difference of the inverse high-frequency and static dielectric constants; $U=0.900$~eV) and a Holstein branch ($W_H=1.2$~eV). The term $\mathbf q+\mathbf G=0$ is omitted unless stated. At $N=19$ the large polaron has $\Delta=1.446\times10^{-8}$~eV and $|\tau|^2=0.0817\,a^{-2}$.

\subsection{Setting}
An off-centre large polaron has a residual floor $|V'|/2|\tau|$, here $4.54\times10^{-8}/(2\times0.286)=7.9\times10^{-8}$~eV at $s=a/4$. With a looser tolerance the floor is invisible, and for an offset along one axis the energy error caused by the offset is at most $\Delta$. With a tighter one alternation, which moves the centre by at most $2.7\times10^{-6}\,a$ per step along each axis once the stiff modes have decayed, stalls in practice, and plain CG can need hundreds of steps. Plain CG started at $s=a/4$ had reached $s=0.0064\,a$ after 300 steps, but its residual was still $5.5\times10^{-8}$~eV. An isolated small eigenvalue would cost linear CG a number of extra steps that grows only as the logarithm of the eigenvalue ratio, far fewer than hundreds; a conjecture, not tested, is that the curvature of the valley spoils conjugacy. The remedy is to orthonormalise $\{\psi,\tau_x,\tau_y,\tau_z\}$ at each step, project all four out of $r$, $z$ and $d$, and judge convergence by the projected residual. This reached $10^{-11}$~eV in 9 steps with the centre held at $0.25000\,a$, and the discarded component returns $V'(s)$. A seed symmetric about a site serves as well. The projection must be off for a small polaron: its lowest odd eigenvalue is 1.38~eV, so $\tau\cdot r$ is a real force and a state pinned at a general position off a site is not a solution (at a bond centre $\tau\cdot r$ vanishes by mirror symmetry, which shows stationarity only).

\section{Option: the $q=0$ term}

Normalisation fixes $n_{\mathbf q=0}=1$. Adding a finite $W_0$ at $\mathbf q=0$ therefore adds $-W_0/N_p$ to $E$ and the constant $-2W_0/N_p$ to $H$ and $\varepsilon$; $\psi$ is unchanged, and $M$ is unchanged because $\psi\cdot\delta=0$. The option is a choice of constant. With several bands the divergent part of $g$ carries Bloch overlaps that tend to $\delta_{mn}$ as $q\to0$, so this holds for the divergent part only.

The right constant follows from electrostatics. With $L=N$ in units of $a$, the sum over $\mathbf q$ and $\mathbf G$ runs over all supercell vectors $\mathbf Q\ne0$, and the Fr\"ohlich energy is
\begin{equation}
E_F=\frac U2\iint\rho(\mathbf r)\rho(\mathbf r')\,v(\mathbf r-\mathbf r'),\qquad v(\mathbf r)=\frac{4\pi}{L^3}\sum_{\mathbf Q\neq0}\frac{e^{i\mathbf Q\cdot\mathbf r}}{Q^2},
\end{equation}
where $\rho_{\mathbf Q}=n_{\mathbf Q}e^{-Q^2\sigma^2/2}$ is the site density smeared by a Gaussian of variance $\sigma^2$ per axis. Near the origin $\nabla^2v=-4\pi\delta(\mathbf r)+4\pi/L^3$. Since $\nabla^2r^2=6$, the solution is $v=1/r-\alpha_M/L+2\pi r^2/3L^3+O(r^4/L^5)$, where the constant defines the Madelung number, $\alpha_M=2.837297$ by Ewald summation, and cubic symmetry forbids harmonic terms below fourth order. With $\iint\rho\rho'|\mathbf r-\mathbf r'|^2=2\langle r^2\rangle$, $\langle r^2\rangle$ being the variance of $n$ plus $3\sigma^2$, and $E=E_{\rm kin}-E_F-E_H$ ($E_H$ the Holstein energy),
\begin{equation}
E(L)=E_\infty+\frac{\alpha_MU}{2L}-c_L\langle r^2\rangle,\qquad c_L=\frac{2\pi U}{3L^3},\label{eq:mp}
\end{equation}
the Makov--Payne form. It requires a state localised well within $L$ and an isotropic $\kappa$. The leading shift of $\varepsilon$ is twice as large, $\alpha_MU/L$.

The last term favours spreading, so $\psi$ relaxes. By the Hellmann--Feynman theorem $dE/dc=-\langle r^2\rangle$, and the trapezoid rule gives, to second order in $c$,
\begin{equation}
E(L_1)-E(L_2)=\frac{\alpha_MU}2\Big(\frac1{L_1}-\frac1{L_2}\Big)-\frac{c_1-c_2}2\big(\langle r^2\rangle_1+\langle r^2\rangle_2\big).
\end{equation}
For the large polaron at $N=27$ and 33 the first term is $0.047287-0.038689=0.008598$~eV. With $c_{27}=0.000933/9.740=9.58\times10^{-5}$ and $c_{33}=0.000505/9.625=5.25\times10^{-5}$~eV\,$a^{-2}$, the second is $-4.33\times10^{-5}\times9.68=-0.00042$~eV. The sum, 0.00818~eV, is the computed difference (tested at 5\% of the second term). Using $\langle r^2\rangle_L$ in Eq.~\eqref{eq:mp} leaves the positive remainder $\tfrac12c_L(\langle r^2\rangle_L-\langle r^2\rangle_\infty)$. At $N=19$, with $N=33$ standing in for the limit, this is $\tfrac12(0.002869/10.439)(10.439-9.625)=1.1\times10^{-4}$~eV, of the size of the gap of $1.0\times10^{-4}$~eV between the corrected values $-0.074465$ and $-0.074563$~eV. This comparison is rough and not tested: $\langle r^2\rangle$ is still falling at $N=33$, and extrapolating it linearly in $c$ from $N=27$ and 33 to $9.625-(5.25/4.33)\times0.115=9.49\,a^2$ raises the estimate to $1.3\times10^{-4}$~eV, above the gap, so this term gives the size of the gap but does not account for it alone.

Averaging $1/q^2$ over the cell at $\mathbf q=0$ gives a different constant. A sphere of equal volume has $\frac{4\pi}3q_s^3=(2\pi/L)^3$, so $q_s=(6\pi^2)^{1/3}/L$, and $\langle q^{-2}\rangle=4\pi q_s/(\frac{4\pi}3q_s^3)=3/q_s^2$. Then $W_0/N_p=2\pi U\langle q^{-2}\rangle/L^3=6\pi(6\pi^2)^{-2/3}U/L=1.24070\,U/L$. The cube average gives 1.22137. The required coefficient is $\alpha_M/2=1.41865$, so the sphere removes 87\% and the cube 86\% of the $1/L$ error. At $N=19$ the sphere shifts $E$ by $-0.058769$~eV and $\varepsilon$ by twice that, against a needed $-0.067197$~eV. The recommended setting is to omit the term and apply Eq.~\eqref{eq:mp}, which equals setting $W_0/N_p=\alpha_MU/2L$ and adding $c_L\langle r^2\rangle$. The corrected energies are $E_\infty=-0.1307$~eV for the small and $-0.0746$~eV for the large polaron ($-131$ and $-75$~meV); the raw $N=19$ values are $-0.0637$ and $-0.0101$~eV.

\section{Option: seeds and grid size}

The uniform state $\psi=N_p^{-1/2}$ is always stationary, with $E=-W_{\mathbf q=0}/N_p$. For $\delta\propto\cos\mathbf q\cdot\mathbf R$, $L$ acts as $\varepsilon_{\mathbf q}$ and $M$ as $4W_{\mathbf q}/N_p$, since $\psi^2=1/N_p$, so $K_{\mathbf q}=\varepsilon_{\mathbf q}-4W_{\mathbf q}/N_p$. At the smallest $q=2\pi/N$, with $\varepsilon_q\approx tq^2$ and $W_q\approx2\pi U/q^2$, the sign changes at $t(2\pi/N)^4=8\pi U/N^3$, or
\begin{equation}
N_c=2\pi^3t/U=20.7 .
\end{equation}
This estimate neglects $\sigma$, $W_H$ and non-parabolicity. The full expression gives $0.032510-0.030042=+0.002468$~eV at $N=19$ and $0.016173-0.021179=-0.005006$~eV at $N=27$, both tested against finite differences of $E$. Below about $N_c$ the free state is a local minimum created by the supercell, and a nearly uniform seed returns to it: at $N=19$ such a seed ends at $E=-0.000175$~eV, which is $-W_H/N_p=-1.2/6859$ to these digits. That outcome says nothing about whether a polaron exists, and Eq.~\eqref{eq:mp} does not apply to it.

Gaussian seeds $e^{-R^2/2w^2}$ at $N=19$ reach two further states. Under CG, widths of 2.0 and 2.8~\AA\ give the small polaron (rms radius 1.45~\AA, participation $1/\sum n^2=1.26$ sites). All widths tried from 3.6 to 32~\AA\ give the large one (12.5~\AA, 214 sites). The small polaron has $E=1.300131-0.410893-0.952945=-0.063707$~eV and draws mostly on the Holstein branch; the large one has $E_F=0.0763$~eV against $E_H=0.0056$~eV. The ground state among those found is reached only from the two narrowest seeds. The boundary between 2.8 and 3.6~\AA\ was located for this solver and this seed family only.

A converged residual shows stationarity only, as the bond-centred state demonstrates. A state centred on a site is invariant under the three mirrors, so $K$ commutes with them and splits into eight parity sectors, which cubic symmetry reduces to four classes. Their lowest eigenvalues (even in all axes, then odd in one, two and three) are 1.08, 1.38, 1.48, 1.53~eV for the small polaron and 0.046, $1.7\times10^{-6}$, 0.133, 0.187~eV for the large one. All are positive, so both states are local minima. A symmetric seed never probes the odd sectors, which makes this check necessary after any symmetric run.

In practice: choose $N$ above $N_c$ and $L$ several times the rms radius; run at least one seed of width $a/2$ or less (here $0.9\,a$ already missed the small polaron) and one of the expected large-polaron size; compare corrected energies of all minima; and check $K$ in every sector. No finite set of seeds proves that the lowest minimum has been found.

These energies are classical-ion quantities. With $\hbar\omega_F=0.03$~eV the Fr\"ohlich constant is $\alpha_F=U/2\sqrt{t\hbar\omega_F}=4.74$, and the second-order quantum shift of a free carrier, estimated for a point charge and a parabolic band, is $-\int\frac{d^3q}{(2\pi)^3}\frac{2\pi U}{q^2}\frac{\hbar\omega_F}{\hbar\omega_F+tq^2}=-\frac U2\sqrt{\hbar\omega_F/t}=-\alpha_F\hbar\omega_F=-0.14$~eV, a scale only, since the orbital width and the lattice band are neglected; it is larger in magnitude than $E_\infty$ of the large polaron and comparable to that of the small one. At this coupling the functional is an uncontrolled description of the large polaron, and, since the shift exceeds the $0.1307-0.0746=0.056$~eV between the two corrected energies, their order cannot be trusted without the quantum corrections of the two localised states, which are not computed here. The free-carrier shift, to which the Holstein branch adds a part the estimate leaves out, tells whether a localised state competes with the dressed free carrier; it is not the error of that state's own energy. At $t=0$, for example, the classical Holstein energy $-W_H$ is exact although the second-order shift has the same value. For a large Fr\"ohlich polaron the functional becomes accurate when $|E_\infty|$ well exceeds $\alpha_F\hbar\omega_F$; the adiabatic limit takes all phonon frequencies to zero at fixed $W$. A barrier of $10^{-8}$~eV likewise governs the solver and has no bearing on transport.

\section*{Computed values}
\begin{verbatim}
ring: |Z| = 0.03256 eV, accidental zero at s = 0.2990 a
ring: dE(s=0.3 a) = -5.454e-05 eV, max |dE| over s=0.1..0.9 a = 1.674e-02 eV
a = 4.0 A, t = 0.3 eV, kappa = 4.0, sigma = 2.0 A, W_H = 1.2 eV
hw_F = 0.03 eV, hw_H = 0.05 eV, g_H = 0.2449 eV
U = 0.89998 eV, m* = 0.7937 m_e, alpha_F = 4.743
N = 19, L = 76 A, Np = 6859
[small] seed width 2.0 A: E = -0.063707 eV, eps = -1.427545 eV
  E_kin = 1.300131, E_F = 0.410893, E_H = 0.952945 eV
  rms = 1.448 A, participation = 1.26 sites, gap of H = 1.2944 eV
  steps to |r|<1e-8 eV: alternating 12, CG 7
  rate observed 0.2856, mu_max(cubic) 0.2856
  min K (eV): eee 1.0847e+00, oee 1.3843e+00, ooe 1.4795e+00, ooo 1.5263e+00
[large] seed width 9.6 A: E = -0.010136 eV, eps = -0.092009 eV
  E_kin = 0.071737, E_F = 0.076269, E_H = 0.005605 eV
  rms = 12.451 A, participation = 214.11 sites, gap of H = 0.0879 eV
  steps to |r|<1e-8 eV: alternating 26, CG 11
  rate observed 0.6664, mu_max(cubic) 0.6664
  min K (eV): eee 4.6389e-02, oee 1.7464e-06, ooe 1.3274e-01, ooo 1.8672e-01
[free] noisy uniform seed: E = -0.000175 eV, CG steps 9
  seed 2.8 A -> E = -0.063707 eV, participation 1.3, steps 11, |r| 7e-09
  seed 3.6 A -> E = -0.010136 eV, participation 214.1, steps 16, |r| 2e-09
  seed 4.4 A -> E = -0.010136 eV, participation 214.1, steps 16, |r| 3e-09
  seed 5.6 A -> E = -0.010136 eV, participation 214.1, steps 18, |r| 4e-09
  seed 16.0 A -> E = -0.010136 eV, participation 214.1, steps 18, |r| 5e-09
  seed 32.0 A -> E = -0.010136 eV, participation 214.1, steps 26, |r| 4e-09
small, rigid shift 0.3 a: dE lattice 0.3927 eV, without Umklapp 6e-16 eV
large: Delta = 1.4458e-08 eV, |tau|^2 = 0.08171 a^-2, tau.L.tau = 0.00849 eV a^-2
  lambda = 1.7464e-06 eV, pi^2 Delta/|tau|^2 = 1.7463e-06 eV, overlap 1.000000
  1 - mu_soft = 1.681e-05
  projected CG: 9 steps, s = 0.25000 a, V' = 4.5420e-08, formula 4.5420e-08 eV/a
  plain CG: 300 steps (cap 300), s = 0.00641 a, |r| = 5.5e-08 eV
  alternating drift -2.6756e-06 a/step, formula -2.6756e-06 a/step
alpha_M = 2.837297; 1/L coefficients: exact 1.41865, sphere 1.24070, cube 1.22137
sphere W0/Np = 0.058769 eV: dE = -0.058769, deps = -0.117537 eV
free N=19: eps_q = 0.032510, 4W_q/Np = 0.030042, K = 0.002468 eV
free N=27: eps_q = 0.016173, 4W_q/Np = 0.021179, K = -0.005006 eV
point-charge estimate of free-state instability: N > 20.67
small N=19: E -0.063707, eps -1.427545 eV, <r2> 0.881 a^2
   1/L term 0.067197, 1/L^3 term -0.000242, E_inf -0.130662 eV
small N=27: E -0.083459, eps -1.467136 eV, <r2> 0.881 a^2
   1/L term 0.047287, 1/L^3 term -0.000084, E_inf -0.130662 eV
small N=33: E -0.092019, eps -1.484275 eV, <r2> 0.881 a^2
   1/L term 0.038689, 1/L^3 term -0.000046, E_inf -0.130662 eV
small: E27-E33 = 0.008559, formula 0.008559, left by sphere 0.001078 eV
large N=19: E -0.010136, eps -0.092009 eV, <r2> 10.439 a^2
   1/L term 0.067197, 1/L^3 term -0.002869, E_inf -0.074465 eV
large N=27: E -0.028200, eps -0.133001 eV, <r2> 9.740 a^2
   1/L term 0.047287, 1/L^3 term -0.000933, E_inf -0.074554 eV
large N=33: E -0.036378, eps -0.150266 eV, <r2> 9.625 a^2
   1/L term 0.038689, 1/L^3 term -0.000505, E_inf -0.074563 eV
large: E27-E33 = 0.008178, formula 0.008178, left by sphere 0.001078 eV
\end{verbatim}
